# Quantum efficiency and matched top mirror of a resonant-cavity photodiode: a program that tests the result

```python
"""Resonant-cavity photodiode: absorption limit of the quantum efficiency.

Result under test, with a = exp(-alpha*d):
 eta = (1-R1)(1-a)(1+R2*a) / (1-2*sqrt(R1*R2)*a*cos(phi)+R1*R2*a^2)
For R2=1 at resonance, eta=1 when R1=exp(-2*alpha*d).
Both leave out face reflections and the interference of the two waves in
the absorber. The interference term integrates to zero over a whole number
of half-waves; for other thicknesses, above all thin layers, it can matter.
R1, R2: top and back power reflectivities; alpha: power absorption
coefficient; d: absorber thickness; phi: round-trip phase.
The independent side solves the wave boundary conditions with a complex
absorber index and integrates the local absorption. Lengths are in um.
"""
import numpy as np
from scipy.constants import c
from scipy.optimize import brentq, minimize_scalar

NODES, WEIGHTS = np.polynomial.legendre.leggauss(400)


def solve_wave(k0, n, alpha, top_gap, d, bottom_gap, R1, R2, psi1=np.pi):
    """Return absorption, outside amplitudes and stored downward flux."""
    k = n * k0
    q = k + 0.5j * alpha
    r1 = np.sqrt(R1) * np.exp(1j * psi1)
    r2 = -np.sqrt(R2)
    t = np.sqrt(1 - R1)
    p = np.exp(1j * k * top_gap)
    s = np.exp(1j * q * d)
    w = np.exp(1j * k * bottom_gap)
    # Unknowns: down/up amplitudes above, inside and below the absorber.
    matrix = np.array([
        [1, -r1, 0, 0, 0, 0],
        [p, 1 / p, -1, -1, 0, 0],
        [k * p, -k / p, -q, q, 0, 0],
        [0, 0, s, 1 / s, -1, -1],
        [0, 0, q * s, -q / s, -k, k],
        [0, 0, 0, 0, -r2 * w, 1 / w]], dtype=complex)
    source = np.array([t, 0, 0, 0, 0, 0], dtype=complex)
    down, up, A, B, low_down, low_up = np.linalg.solve(matrix, source)
    z = 0.5 * d * (NODES + 1)
    field = A * np.exp(1j * q * z) + B * np.exp(-1j * q * z)
    integral = 0.5 * d * np.sum(WEIGHTS * abs(field)**2)
    absorbed = (q**2).imag * integral / k
    prompt = -np.conj(r1)
    leak = t * up
    reflected = abs(prompt + leak)**2
    transmitted = (1 - R2) * abs(low_down)**2
    assert abs(absorbed + reflected + transmitted - 1) < 1e-9
    return absorbed, prompt, leak, abs(down)**2


def efficiency(R1, R2, a, phi=0.0):
    g = np.sqrt(R1 * R2) * a
    return ((1 - R1) * (1 - a) * (1 + R2 * a)
            / (1 - 2 * g * np.cos(phi) + g**2))


wavelength, n, alpha = 1.55, 4.0, 0.2
k0 = 2 * np.pi / wavelength
beta = n * k0
half_wave = wavelength / (2 * n)
L, d = 8 * half_wave, 5 * half_wave
top_gap = 1.2 * half_wave
bottom_gap = L - d - top_gap
a = np.exp(-alpha * d)
R_match = a**2


def device(R1, R2=1.0, psi1=np.pi, k=k0):
    return solve_wave(k, n, alpha, top_gap, d, bottom_gap, R1, R2, psi1)


# Efficiency on and off resonance. Thickening only the absorber, at equal
# alpha*d, lowers alpha/beta and leaves the optical phases of the gaps alone.
# Both absorbers are a whole number of half-waves thick, so these errors don't
# include the interference term and aren't the accuracy at other thicknesses.
def largest_error(scale):
    errors = []
    length = top_gap + scale * d + bottom_gap
    for R1 in (0.1, 0.5, 0.9):
        for R2 in (0.3, 0.8, 1.0):
            for phase in (0.0, 0.5, 3.0):
                direct = solve_wave(k0, n, alpha / scale, top_gap,
                                    scale * d, bottom_gap,
                                    R1, R2, np.pi + phase)[0]
                phi = 2 * beta * length + 2 * np.pi + phase
                errors.append(abs(direct - efficiency(R1, R2, a, phi)))
    return max(errors)


error_base, error_thick = largest_error(1), largest_error(8)
error_ratio = error_base / error_thick
assert error_base < 0.01       # face reflections are of order alpha/beta
assert abs(error_ratio / 8 - 1) < 0.1  # higher orders in alpha/beta remain


# Numerical search for the best top mirror, using only the wave solution.
def best_mirror(R2):
    found = minimize_scalar(lambda R: -device(R, R2)[0],
                            bounds=(0.01, 0.98), method="bounded",
                            options={"xatol": 1e-8})
    return found.x, -found.fun


best = {R2: best_mirror(R2) for R2 in (0.9, 0.99, 1.0)}
for R2, (R1_found, peak_found) in best.items():
    peak_formula = (1 - a) * (1 + R2 * a) / (1 - R2 * a**2)
    assert abs(R1_found - R2 * a**2) < 0.01
    assert abs(peak_found - peak_formula) < 0.005
assert best[1.0][1] > 0.9999

matched, prompt, leak, stored = device(R_match)
assert matched > 0.9999
assert abs(prompt + leak) < 0.01
assert abs(stored * (1 - R_match) - 1) < 0.01
for R1 in (0.2, 0.5, 0.9):
    result = device(R1)
    reflection = ((np.sqrt(R1) - a) / (1 - np.sqrt(R1) * a))**2
    assert abs(abs(result[1] + result[2])**2 - reflection) < 0.01

# Width of the resonance and absorption at antiresonance.
g = a**2
phase_width = 4 * np.arcsin((1 - g) / (2 * np.sqrt(g)))
width_THz = c * phase_width / (4 * np.pi * n * L * 1e-6) / 1e12


def half_level(x):
    return device(R_match, k=k0 * (1 + x))[0] - matched / 2


x_low, x_high = brentq(half_level, -0.03, 0), brentq(half_level, 0, 0.03)
frequency_THz = c / (wavelength * 1e-6) / 1e12
width_direct = (x_high - x_low) * frequency_THz
width_nm = 1000 * wavelength * (1 / (1 + x_low) - 1 / (1 + x_high))
assert abs(width_direct / width_THz - 1) < 0.02
anti_formula = ((1 - a**2) / (1 + a**2))**2
anti_direct = device(R_match, psi1=2 * np.pi)[0]
assert abs(anti_direct - anti_formula) < 0.003

# Thin absorber at an antinode and a node of the standing wave.
thin = 0.02
thin_data = {}
for name, u in (("antinode", 3.5 * half_wave), ("node", 4 * half_wave)):
    S = 1 + np.sin(beta * thin) * np.cos(2 * beta * u + np.pi) / (beta * thin)
    gaps = (L - u - thin / 2, u - thin / 2)
    loss = solve_wave(k0, n, alpha, gaps[0], thin, gaps[1], 0.0, 1.0)[0]
    assert abs(loss / (2 * alpha * thin * S) - 1) < 0.02
    thin_data[name] = (S, loss, gaps)
S_anti, loss_anti, gaps = thin_data["antinode"]
R_simple = np.exp(-2 * alpha * thin)
R_standing = np.exp(-2 * alpha * thin * S_anti)
thin_simple = solve_wave(k0, n, alpha, gaps[0], thin, gaps[1],
                         R_simple, 1.0)[0]
thin_standing = solve_wave(k0, n, alpha, gaps[0], thin, gaps[1],
                           R_standing, 1.0)[0]
rho = np.sqrt(R_standing)
thin_expected = ((1 - R_simple) * (1 - rho**2)
                 / (1 - np.sqrt(R_simple) * rho)**2)
assert thin_standing > 0.999
assert abs(thin_simple - thin_expected) < 0.01

print(f"wavelength = {1000 * wavelength:.0f} nm")
print(f"refractive index n = {n:.1f}")
print(f"absorption coefficient alpha = {alpha:.3f} um^-1")
print(f"propagation constant beta = {beta:.4f} um^-1")
print(f"alpha/beta = {alpha / beta:.5f}")
print(f"half-wave thickness = {half_wave:.5f} um")
print(f"cavity length L = {L:.5f} um")
print(f"absorber thickness d = {d:.5f} um")
print(f"gap above absorber = {top_gap:.5f} um")
print(f"gap below absorber = {bottom_gap:.5f} um")
print(f"alpha*d = {alpha * d:.5f}")
print(f"single-pass transmission a = {a:.5f}")
print(f"single-pass absorption = {1 - a:.5f}")
print(f"two-pass absorption, R1=0 and R2=1 = {1 - a**2:.5f}")
print(f"thickness for 99% single-pass absorption = {np.log(100)/alpha:.3f} um")
print(f"matching reflectivity exp(-2 alpha d) = {R_match:.5f}")
print(f"best R1 from wave solution, R2=1 = {best[1.0][0]:.5f}")
print(f"wave-solution absorption at formula R1 = {matched:.7f}")
print(f"gain over single pass = {matched / (1 - a):.4f}")
print(f"prompt reflected amplitude = {prompt.real:.5f}{prompt.imag:+.5f}i")
print(f"leaked amplitude = {leak.real:.5f}{leak.imag:+.5f}i")
print(f"stored downward flux / incident flux, wave = {stored:.4f}")
print(f"stored downward flux / incident flux, formula = {1/(1-R_match):.4f}")
for R1 in (0.3, 0.5, 0.8, 0.9):
    print(f"R1={R1:.1f}, R2=1: eta formula = {efficiency(R1, 1, a):.5f}, "
          f"wave = {device(R1)[0]:.5f}")
for R2 in (0.9, 0.99):
    peak = efficiency(R2 * a**2, R2, a)
    print(f"R2={R2:.2f}: best R1 formula = {R2 * a**2:.5f}, "
          f"wave = {best[R2][0]:.5f}")
    print(f"R2={R2:.2f}: peak eta formula = {peak:.5f}, "
          f"wave = {best[R2][1]:.5f}")
print(f"phase full width at half maximum = {phase_width:.5f} rad")
print(f"frequency full width, formula = {width_THz:.4f} THz")
print(f"frequency full width, wave = {width_direct:.4f} THz")
print(f"wavelength full width, wave = {width_nm:.3f} nm")
print(f"antiresonance eta, formula = {anti_formula:.5f}")
print(f"antiresonance eta, wave = {anti_direct:.5f}")
print(f"largest eta error, 27 cases = {error_base:.6f}")
print(f"largest eta error, absorber 8 times thicker = {error_thick:.6f}")
print(f"ratio of these errors, same alpha*d and gaps = {error_ratio:.3f}")
print(f"thin absorber thickness = {1000 * thin:.1f} nm")
for name, (S, loss, _) in thin_data.items():
    print(f"thin layer at {name}: standing-wave factor S = {S:.5f}")
    print(f"thin layer at {name}: round-trip loss, wave = {loss:.7f}")
    print(f"thin layer at {name}: 2 alpha d S = {2*alpha*thin*S:.7f}")
print(f"thin antinode layer: R1 without S = {R_simple:.6f}")
print(f"thin antinode layer: eta at that R1, wave = {thin_simple:.5f}")
print(f"thin antinode layer: R1 with S = {R_standing:.6f}")
print(f"thin antinode layer: eta at that R1, wave = {thin_standing:.7f}")
print("OK")
```

Running it gives:

```
wavelength = 1550 nm
refractive index n = 4.0
absorption coefficient alpha = 0.200 um^-1
propagation constant beta = 16.2147 um^-1
alpha/beta = 0.01233
half-wave thickness = 0.19375 um
cavity length L = 1.55000 um
absorber thickness d = 0.96875 um
gap above absorber = 0.23250 um
gap below absorber = 0.34875 um
alpha*d = 0.19375
single-pass transmission a = 0.82386
single-pass absorption = 0.17614
two-pass absorption, R1=0 and R2=1 = 0.32125
thickness for 99% single-pass absorption = 23.026 um
matching reflectivity exp(-2 alpha d) = 0.67875
best R1 from wave solution, R2=1 = 0.67861
wave-solution absorption at formula R1 = 0.9999990
gain over single pass = 5.6774
prompt reflected amplitude = 0.82386+0.00000i
leaked amplitude = -0.82359-0.00095i
stored downward flux / incident flux, wave = 3.1115
stored downward flux / incident flux, formula = 3.1129
R1=0.3, R2=1: eta formula = 0.74677, wave = 0.74698
R1=0.5, R2=1: eta formula = 0.92177, wave = 0.92191
R1=0.8, R2=1: eta formula = 0.92808, wave = 0.92794
R1=0.9, R2=1: eta formula = 0.67341, wave = 0.67320
R2=0.90: best R1 formula = 0.61088, wave = 0.61067
R2=0.90: peak eta formula = 0.78828, wave = 0.78818
R2=0.99: best R1 formula = 0.67196, wave = 0.67181
R2=0.99: peak eta formula = 0.97488, wave = 0.97487
phase full width at half maximum = 0.78488 rad
frequency full width, formula = 3.0201 THz
frequency full width, wave = 3.0157 THz
wavelength full width, wave = 24.170 nm
antiresonance eta, formula = 0.03662
antiresonance eta, wave = 0.03664
largest eta error, 27 cases = 0.000240
largest eta error, absorber 8 times thicker = 0.000030
ratio of these errors, same alpha*d and gaps = 7.991
thin absorber thickness = 20.0 nm
thin layer at antinode: standing-wave factor S = 1.98256
thin layer at antinode: round-trip loss, wave = 0.0157355
thin layer at antinode: 2 alpha d S = 0.0158605
thin layer at node: standing-wave factor S = 0.01744
thin layer at node: round-trip loss, wave = 0.0001395
thin layer at node: 2 alpha d S = 0.0001395
thin antinode layer: R1 without S = 0.992032
thin antinode layer: eta at that R1, wave = 0.89147
thin antinode layer: R1 with S = 0.984265
thin antinode layer: eta at that R1, wave = 0.9999979
OK
```
